# Upwinding and Coherence Cutoff in the Wigner Model of a Resonant Diode

Discretise the Wigner equation with centred differences, inject electrons from the left into a symmetric barrier, and every one of them comes out on the right. For a barrier 0.3 eV high and 3 nm thick, on a mesh with 16 momenta, the centred scheme transmits a fraction 1.000000 of the incident current. Wave mechanics gives 0.0196 for the same injected electrons. A scheme for a resonant diode has to avoid this failure. Upwind differencing lessens it, but in its first-order form carries an error of its own that lowers the peak-to-valley ratio (PVR).

## The equation and its mesh

Take one effective mass $m$ and a given potential energy $U(x)$, without collisions. The density matrix $\rho(x_1,x_2)$ obeys

$$i\hbar\,\partial_t\rho=-\frac{\hbar^2}{2m}(\partial_1^2-\partial_2^2)\rho+[U(x_1)-U(x_2)]\rho .$$

Put $x_1=x+y/2$ and $x_2=x-y/2$. Then $\partial_1=\tfrac12\partial_x+\partial_y$ and $\partial_2=\tfrac12\partial_x-\partial_y$, so $\partial_1^2-\partial_2^2=2\partial_x\partial_y$. Define

$$f(x,k)=\int dy\,e^{-iky}\rho,\qquad \rho=\int\frac{dk}{2\pi}e^{iky}f ,$$

and $\Delta U(x,y)=U(x+y/2)-U(x-y/2)$. In the steady state $\partial_y$ becomes $ik$, and multiplication by $i$ gives

$$\frac{\hbar^2k}{m}\partial_xf+i\int dy\,e^{-iky}\Delta U\,\rho=0 .$$

Insert $\rho$ in terms of $f$. Since $\Delta U$ is odd in $y$, only the sine part of $e^{-i(k-k')y}$ survives, and $i(-i)=1$:

$$\frac{\hbar^2k}{m}\partial_xf+\int\frac{dk'}{2\pi}W(x,k-k')f(x,k')=0,$$

$$W(x,q)=2\int_0^\infty dy\,\sin(qy)\,\Delta U(x,y).$$

For a slowly varying potential $\Delta U\simeq U'y$. Then $W=-2\pi U'\delta'(q)$ and the integral becomes $-U'\partial_kf$, the classical force term. The sign is therefore right.

Let the sites be $\Delta x$ apart. Both $x\pm y/2$ must be sites, so $y=2n\Delta x$. This step in $y$ fixes the width of the momentum range at $2\pi/(2\Delta x)=\pi/\Delta x$. With an even number $N_k$ of momenta,

$$\Delta k=\frac{\pi}{N_k\Delta x},\qquad k_j=\left(j-\frac{N_k}{2}+\frac12\right)\Delta k,\quad j=0,\dots,N_k-1 .$$

The half-integer offset avoids $k=0$, where the equation has no $x$ derivative. The prefactor of the double sum is $2(2\Delta x)\Delta k/(2\pi)=2/N_k$, and the phase is $2n\Delta x(k_j-k_{j'})=2\pi n(j-j')/N_k$. The potential term becomes a matrix at each site $i$:

$$P_{jj'}(i)=\frac{2}{N_k}\sum_{n=1}^{N_k/2}\sin\frac{2\pi n(j-j')}{N_k}\,[U_{i+n}-U_{i-n}].$$

Beyond the ends, $U$ keeps its contact values. The sum stops at $y=L_c=N_k\Delta x$, the coherence-length cutoff; its last term is zero because the sine is $\sin\pi(j-j')$. Thus $L_c=\pi/\Delta k$: the cutoff and the momentum spacing are one choice.

## Why the centred scheme fails

Let $D$ be the diagonal matrix with elements $\hbar^2k_j/(m\Delta x)$. Centred differencing across cell $i$ reads

$$D(f_{i+1}-f_i)+\tfrac12P_i(f_{i+1}+f_i)=0 .$$

Collecting terms, $f_{i+1}=M_if_i$ with

$$M_i=(D+\tfrac12P_i)^{-1}(D-\tfrac12P_i),$$

provided the inverses exist. In a symmetric potential the mirror cell $\bar i$ has

$$U_{\bar i+n}-U_{\bar i-n}=U_{i-n}-U_{i+n},$$

so $P_{\bar i}=-P_i$ and

$$M_{\bar i}=(D-\tfrac12P_i)^{-1}(D+\tfrac12P_i)=M_i^{-1}.$$

In the product over an even number of cells the two central factors cancel, then the next pair, and so on outwards. The whole propagator is the identity. What enters at the left with $k>0$ leaves at the right unchanged.

Refining $x$ at fixed $\Delta k$ does not help. With continuous $x$ the equation is $\partial_xf=-(m/\hbar^2k)Pf$, and $P(-x)=-P(x)$. Hence $f(-x)$ obeys the same first-order equation as $f(x)$ and agrees with it at $x=0$, so the two are equal everywhere. This argument divides by $k$ at every momentum, which the mesh permits and the continuous equation does not permit at $k=0$. The limit $\Delta x\to0$ with $\Delta k$ held fixed is therefore not the scattering solution.

## Upwinding and what it damps

Inflow conditions suggest a one-sided difference: right-movers take information from the left, left-movers from the right. For $k>0$ choose the value at the face between cells $i$ and $i+1$ as

$$F_{i+1/2}=f_i+\frac{\theta}{2}(f_i-f_{i-1}),$$

with the mirror image for $k<0$. Here $\theta=0$ is first-order and $\theta=1$ second-order upwinding. Subtracting neighbouring faces gives, for $k>0$,

$$\frac{\hbar^2k}{m\Delta x}\left[\left(1+\frac\theta2\right)f_i-(1+\theta)f_{i-1}+\frac\theta2f_{i-2}\right]+(Pf)_i=0 .$$

Two ghost cells outside each end hold the inflow values. Current is conserved on the mesh: for $1\le n<N_k$ the sum of $\sin[2\pi n(j-j')/N_k]$ over $j$ runs over whole periods and vanishes. Summing the equation over $j$ therefore leaves equal currents at neighbouring faces.

To find the error, insert $f\propto e^{iqx}$ and write $\varphi=q\Delta x$, $z=e^{-i\varphi}$, $c=\cos\varphi$. The difference operator becomes $[(1-z)+\tfrac\theta2(1-z)^2]/\Delta x$. Its imaginary part shifts phases; its real part damps. Because $\mathrm{Re}(1-z)^2=1-2c+\cos2\varphi=-2c(1-c)$, the damping rate for speed $|v|=\hbar|k|/m$ is

$$\gamma=\frac{|v|}{\Delta x}(1-c)(1-\theta c)=\frac{|v|}{\Delta x}\left[(1-\theta)(1-c)+\theta(1-c)^2\right].$$

For small $\varphi$, $1-c\simeq\varphi^2/2$. First order gives $\gamma\simeq(|v|\Delta x/2)q^2$, a diffusion coefficient $|v|\Delta x/2$. Second order leaves $\gamma\simeq|v|\Delta x^3q^4/4$. A uniform beam has $q=0$ and is not damped.

In quantum terms, a product $e^{ip_1x_1-ip_2x_2}$ equals $e^{i(p_1-p_2)x+i(p_1+p_2)y/2}$. It sits at $q=p_1-p_2$ and $k=(p_1+p_2)/2$. Numerical diffusion thus weakens coherence between momenta of different magnitude, and a resonant state, which is spread over a range of momenta, contains such coherence. Coherence between opposite momenta sits at $k=0$, where $|v|$ and hence $\gamma$ would vanish. The mesh has no such point, and at the nearest momenta, $\pm\Delta k/2$, the damping is not zero: for the diode below, with $q$ twice the resonance momentum, $\hbar\gamma$ is about 7 meV in first order and 0.5 meV in second.

The same diffusion lets the barrier reflect. To leading order the first-order scheme solves

$$v\,\partial_xf-\frac{|v|\Delta x}{2}\partial_x^2f+\frac1\hbar Pf=0 .$$

In a symmetric potential, reflecting $x$ changes the sign of the first and third terms but not of the second. The mirrored function no longer satisfies the same equation, and the proof of complete transmission fails. For the 3 nm barrier, second-order upwinding transmits 0.80 and first-order 0.23, still far above the true 0.02. On this mesh, less damping goes with more spurious transmission. Diffusion is both an error and the means by which this inflow model escapes a worse one.

## Solving the system

Group the sites in pairs, so that each group couples only to its neighbours. From the left it receives right-movers, $f_{g-1}^+$, and from the right left-movers, $f_{g+1}^-$:

$$Lf_{g-1}^++B_gf_g+Rf_{g+1}^-=0 .$$

Assume $f_{g-1}=a_{g-1}-X_{g-1}f_g^-$ and substitute its right-moving part. The product $LX_{g-1}^+$ is subtracted from the columns of $B_g$ that multiply $f_g^-$; call the result $\tilde B_g$. Then

$$a_g=-\tilde B_g^{-1}La_{g-1}^+,\qquad X_g=\tilde B_g^{-1}R .$$

Start from the left inflow, sweep to the right, insert the right inflow in the last group, and substitute backwards. For $N_x$ sites the work grows as $N_xN_k^3$.

The inflow is the Fermi distribution summed over spin and transverse motion. The two-dimensional density of states is $m/(\pi\hbar^2)$, and integrating the Fermi function over transverse energy gives

$$S(E)=\frac{mk_BT}{\pi\hbar^2}\ln\left[1+e^{(\mu-E)/k_BT}\right],\qquad E=\frac{\hbar^2k^2}{2m}.$$

Energy and $\mu$ are measured from the band edge of the contact concerned. The current density is $J=(e/\hbar)\int(dk/2\pi)(\hbar^2k/m)f$, counted positive for electrons moving right. The reference for it is coherent scattering through the same stepwise potential at bias $V$,

$$J=\frac{e}{2\pi\hbar}\int_0^\infty dE\,T(E)\,[S(E)-S(E+eV)],$$

with $T(E)$ the transmission probability.

## A diode, and the scales that matter

Choose $m=0.067$ electron masses, 0.3 eV barriers of 2.5 nm, a 5 nm well, a contact density of $2\times10^{18}$ cm$^{-3}$ and 300 K. These give $\mu=79$ meV. The bias falls linearly over the 10 nm of barriers and well. The mesh has 100 sites with $\Delta x=0.5$ nm and 80 momenta, so $L_c=40$ nm and $\Delta k=0.0785$ nm$^{-1}$.

At zero bias the resonance lies at 87.8 meV with full width $\Gamma\approx9$ meV. There $\hbar v=\sqrt{2(1.137)(0.0878)}=0.447$ eV nm. The well suggests a harmonic $q=\pi/(5\ \text{nm})$, for which $\varphi=0.314$ and $1-c=0.0489$. The damping scales are

$$\hbar\gamma_1=\frac{0.447}{0.5}(0.0489)=44\ \text{meV},\qquad \hbar\gamma_2=\frac{0.447}{0.5}(0.0489)^2=2.1\ \text{meV}.$$

The first is about five times $\Gamma$, the second about a quarter of it. These are scales for one chosen harmonic at the resonance speed, not line widths or averages over the resonant state. Parts of the state with smaller $|k|$ are damped less at the same $q$.

The cutoff has its own scale. During the lifetime $\hbar/\Gamma$ an electron at this speed covers $\hbar v/\Gamma\approx50$ nm, more than $L_c$. The momentum spacing corresponds to $\hbar v\Delta k=35$ meV, about four times $\Gamma$. Making it equal to $\Gamma$ would need $L_c=\pi\hbar v/\Gamma\approx160$ nm, or about 320 momenta at this $\Delta x$. Even that puts only about one mesh point across the line, and the symmetry argument against the centred scheme holds for any even $N_k$.

## What diffusion does to the curve

Define the PVR as the largest ratio of a current to a later, smaller one in the window 0.04 to 0.40 V, sampled every 0.03 V. The mesh and $L_c=40$ nm are held fixed here.

| Calculation | Peak (kA/cm²) | Valley (kA/cm²) | PVR |
|---|---:|---:|---:|
| Coherent | 482 | 114 | 4.2 |
| First order | 420 | 190 | 2.2 |
| Second order | 2313 | 541 | 4.3 |

The last digits depend on the voltage step. With steps of 0.01 V or less the coherent peak is 489 kA/cm² at 0.12 V and the coherent PVR 4.3, the first-order valley is 187 and the second-order valley 539. On this mesh first-order upwinding roughly halves the PVR relative to either other calculation. Going from second to first order lowers the peak by a factor $2313/420=5.5$ but the valley only by $541.4/189.6=2.9$. The ratio falls because the resonant current suffers more. An even blend, $\theta=1/2$, lies between them at 3.6.

The agreement of the second-order PVR with the coherent one is misleading. Its peak is 4.8 times too large and its valley 4.7 times too large, relative to coherent scattering, and the two errors nearly cancel in the ratio. First order has the poorer PVR but, on this mesh, much better currents: its peak is 13% low and its valley 66% high. That closeness is an accident of $\Delta x$. Halving $\Delta x$ at the same $L_c$ raises the first-order current at 0.10 V from 420 to about 760 kA/cm², far above the coherent 467. The current at 0.22 V rises only to about 217, so the first-order PVR is then at least 3.5.

Zero bias exposes the difference without any use of the PVR. With injection from the left alone, the diode transmits 0.043 of the incident current coherently, 0.088 in first order and 0.195 in second. The centred scheme would give 1 by the symmetry argument. For a symmetric structure this comparison is a useful check before a current–voltage curve is believed.

## What the cutoff does

Changing $N_k$ changes both the reach in $y$ and the momentum spacing. To separate them, keep second-order upwinding and all 80 momenta, and drop the terms of $P$ with $y$ above a length $\ell$. The PVR is 4.3 with the full sum, 3.0 for $\ell=20$ nm and 1.1 for 10 nm. For 5 nm the current rises throughout the window and there is no peak.

A likely reason lies in the equation for $\rho$. Dropping $\Delta U$ beyond $\ell$ leaves $\partial_x\partial_y\rho=0$ there, which is free motion. An incident plane wave has coherence at all $y$, and the part beyond $\ell$ crosses the diode without meeting the potential. A cutoff of this kind is not a model of collisions: it removes the potential at long separations instead of damping the coherence. At 0.13 V the 5 nm cutoff gives 4205 kA/cm² against 2313 with the full sum. Missing reflection explains only part of this rise. Electrons injected from the right alone then give a net current of about 540 kA/cm² to the right, which no real potential can produce. Shorter cutoffs change the current irregularly: at 0.13 V it is about 5290, 3440 and 3790 kA/cm² for $\ell=3$, 2 and 1 nm, and in each case the electrons injected from the left carry more than the incident 4570 kA/cm², which free crossing cannot explain. Only below 1 nm, where the last term is dropped, does $P$ vanish; the two equal inflows then cross freely and the net current is zero.

Now change the mesh itself, again at second order. With $N_k=40$, so that $L_c=20$ nm, the PVR is 2.4, below the 3.0 found for $\ell=20$ nm on the finer momentum mesh. Coarse momentum sampling, which also affects the inflow, is the main change between these two cases; they differ besides in the single term at $y=20$ nm, which vanishes for $N_k=40$. With $N_k=100$ and $L_c=50$ nm the PVR is 4.6, above the coherent value. Here the sum in $P$ reaches almost 25 nm to each side, past the ends of the 20 nm contacts, so the inflow is imposed where $P$ is not yet zero; contacts of 30 nm give 4.9. A longer cutoff raises the ratio in these cases, but the results give no sign of settling at the coherent answer.

## Beside a real diode

The parameters are round values in the regime of GaAs/AlGaAs diodes, and the coherent PVR of 4.2 is a model result, not a prediction for a device. A rough mobility of 2000 cm²/Vs gives a collision width $\hbar/\tau=8.6$ meV, nearly as large as $\Gamma$, and a path of 52 nm. If the widths simply added, the resonance would be about twice as broad, so the assumption of coherent transport is in doubt. Doping up to the barriers is also a simplification: undoped spacers would lengthen the region over which the bias falls. Take a rough relative permittivity of 13, so $\epsilon=13\epsilon_0$, and let $d=10$ nm be the width of barriers and well. At the sampled coherent peak, 0.13 V, the field is $\mathcal E=V/d$, and depletion of a contact with density $N$ would take a further $\epsilon\mathcal E^2/(2eN)\approx30$ mV. A half-filled resonance at the emitter band edge holds $n=S(0)/2$ electrons per area; as a sheet midway between the contacts it would shift the well by $e^2nd/(4\epsilon)\approx39$ meV. The peak bias could therefore move by a quarter or more, which calls for a self-consistent potential. Nonparabolicity raises the mass by a factor $1+2\alpha E$; with a rough $\alpha=0.6$ eV$^{-1}$ that is about 11% at the resonance. A barrier mass of 0.09 multiplies the exponential factor $e^{-2\kappa b}$ in the transmission of one barrier by about 0.62, where $\kappa$ is the decay constant and $b$ the barrier width; with $\psi'/m$ matched at the interfaces the resonance moves to 81.5 meV and narrows to about 5 meV, below the collision width. Higher bias strains the single-mass model further. Near the valley an electron reaches the collector with about 0.3 eV, where the nonparabolic correction exceeds 30% and transfer to the L valleys of GaAs sets in, and at 0.40 V the field is 400 kV/cm. The effect of these corrections on the PVR has not been computed.

For the mesh, the practical consequence is to report $\Delta x$, $\theta$ and $L_c$ with any PVR, and to compare the currents themselves with coherent scattering in the collisionless limit. The numerical output lists the coherent, first-order and second-order curves, and the one for the 5 nm cutoff.

## Calculated quantities

```
hbar^2/m 1.1373 eV nm2; kT 25.85 meV; mu 79.1 meV
mesh: dx 0.5 nm, 100 sites, 80 momenta, dk 0.0785 1/nm, Lc 40 nm
kernel: largest error against quadrature 4.9e-17 eV
resonance 87.8 meV, FWHM 9.00 meV, hbar v 0.447 eV nm
hbar v/FWHM 49.7 nm; hbar v dk 35.1 meV
damping scale at q=pi/well: 1st 43.7 meV, 2nd 2.14 meV
single 3 nm barrier, 16 momenta, transmitted current fraction:
  centred 1.000000, 1st 0.2273, 2nd 0.8007, true 0.0196
diode at zero bias, left injection, transmitted fraction:
  1st 0.0882, 2nd 0.1952, coherent 0.0428
V (V) | J (kA/cm2): coherent, 1st, 2nd, 2nd with y cut at 5 nm
0.04 | 225.8, 223.7, 954.7, 1920.3
0.07 | 370.0, 353.8, 1580.1, 3017.9
0.10 | 466.8, 420.2, 2086.1, 3754.6
0.13 | 481.9, 391.0, 2312.6, 4204.9
0.16 | 339.7, 278.1, 1991.6, 4469.2
0.19 | 133.1, 195.0, 1136.1, 4626.6
0.22 | 114.1, 189.6, 726.6, 4727.5
0.25 | 122.9, 208.4, 584.2, 4799.9
0.28 | 144.9, 238.5, 541.4, 4858.0
0.31 | 179.1, 277.2, 546.6, 4907.8
0.34 | 226.9, 324.0, 583.6, 4951.1
0.37 | 290.1, 378.6, 647.5, 4987.4
0.40 | 370.1, 439.8, 737.6, 5015.4
case: PVR, peak V, valley V, lowest J (kA/cm2)
  coherent scattering: 4.223, 0.13, 0.22, 114.1
  upwind 1st order: 2.216, 0.10, 0.22, 189.6
  upwind half blend: 3.568, 0.10, 0.22, 206.2
  upwind 2nd order: 4.271, 0.13, 0.28, 541.4
  2nd, y cut at 5 nm: 1.000, 0.04, 0.04, 1920.3
  2nd, y cut at 10 nm: 1.102, 0.16, 0.28, 1818.6
  2nd, y cut at 20 nm: 3.033, 0.13, 0.28, 1025.6
  2nd, Nk=40, Lc=20 nm: 2.380, 0.13, 0.31, 1344.2
  2nd, Nk=100, Lc=50 nm: 4.616, 0.13, 0.28, 415.2
rough inputs: mobility 2000 cm2/Vs, permittivity 12.9, barrier mass 0.09, alpha 0.6 1/eV
collisions: hbar/tau 8.6 meV, path 52 nm
depletion drop at coherent peak bias 30 mV
well charge 1.12e+12 1/cm2, shift 39 mV
nonparabolic mass change at resonance 11 %
barrier mass: one-barrier transmission times 0.62
```
